# Twist and uniaxial heterostrain from three moire side lengths: verification in Python

```python
"""Twist and uniaxial heterostrain from three moire side lengths.

Result under test: for side lengths L_i = |M a_i|, M = (I - F^-1)^-1,
F = R(theta) S(eps, phi), the solutions (theta, eps, phi) form a finite set
given in closed form: four twist-dominated ones, one per pair of signs of
theta and eps, and up to four strain-dominated ones.  A nonlinear
least-squares fit must find exactly this set.
theta: twist (rad); eps: strain along phi; -nu*eps: strain across phi;
phi: strain axis from lattice row a1, before the twist, modulo pi;
a_i: reference lattice rows at 0, 60, 120 degrees; lengths in nm.
"""
import numpy as np
from scipy.linalg import polar
from scipy.optimize import least_squares, root

LATTICE = 0.246          # nm, rough value for graphene
POISSON = 0.16           # rough value for graphene
SIDES = np.array([12.2, 13.0, 14.1])   # nm, chosen data, counterclockwise
SIDE_ERROR = 0.1         # nm
ROW_ANGLES = np.radians([0.0, 60.0, 120.0])
ROWS = np.array([np.cos(ROW_ANGLES), np.sin(ROW_ANGLES)])
IDENTITY = np.eye(2)
DEG = np.pi / 180
rng = np.random.default_rng(7)


def rotation(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, -s], [s, c]])


def stretch(eps, phi, nu):
    turn = rotation(phi)
    return (turn * np.array([1 + eps, 1 - nu * eps])) @ turn.T


def moire_matrix(layer2, layer1=IDENTITY):
    """Map from undeformed lattice rows to moire vectors (reciprocal beat)."""
    beat = np.linalg.inv(layer1).T - np.linalg.inv(layer2).T
    return np.linalg.inv(beat).T


def lengths_from(layer2, layer1=IDENTITY):
    vectors = LATTICE * moire_matrix(layer2, layer1) @ ROWS
    return np.sqrt((vectors ** 2).sum(axis=0))


def side_lengths(theta, eps, phi, nu=POISSON):
    return lengths_from(rotation(theta) @ stretch(eps, phi, nu))


def invariants(sides, lattice=LATTICE):
    """Half sum and half difference of singular values of M^-1, and phase."""
    squares = (np.asarray(sides) / lattice) ** 2
    mean = squares.mean()
    aniso = 2 / 3 * np.sum(squares * np.exp(2j * ROW_ANGLES))
    small = (mean + abs(aniso)) ** -0.5
    large = (mean - abs(aniso)) ** -0.5
    return (large + small) / 2, (large - small) / 2, -aniso / abs(aniso)


def closed_form(sides, nu=POISSON, lattice=LATTICE):
    half_sum, half_diff, phase = invariants(sides, lattice)
    found = []
    for d, t in ((half_sum, half_diff), (half_diff, half_sum)):
        for sign_eps in (1, -1):
            t1 = -sign_eps * t
            b = 1 + nu + 2 * t1 * (1 - nu)
            eps = -4 * t1 / (b + np.sqrt(b * b + 16 * nu * t1 * t1))
            t0 = (1 / (1 + eps) + 1 / (1 - nu * eps)) / 2
            sin2 = (d * d - (1 - t0) ** 2) / (4 * t0)
            if not 0 <= sin2 <= 1:
                continue
            for sign_theta in (1, -1):
                theta = sign_theta * 2 * np.arcsin(np.sqrt(sin2))
                z = phase / (t1 * (t0 - np.exp(1j * theta)))
                found.append((theta, eps, (np.angle(z) / 2) % np.pi))
    return found


def small_strain_seed(sides, sign_theta, sign_eps, nu=POISSON):
    half_sum, half_diff, phase = invariants(sides)
    eps = sign_eps * 2 * half_diff / (1 + nu)
    mean_strain = (1 - nu) * eps / 2
    theta = sign_theta * np.sqrt(half_sum ** 2 - mean_strain ** 2)
    z = phase / (-eps * (-mean_strain - 1j * theta))
    return theta, eps, (np.angle(z) / 2) % np.pi


def fit(sides, start, nu=POISSON):
    """Least squares on log lengths; returns solution and worst residual."""
    def residual(x):
        return np.log(side_lengths(x[0] / 100, x[1] / 100, x[2], nu) / sides)
    res = least_squares(residual, [100 * start[0], 100 * start[1], start[2]],
                        method="lm", xtol=1e-14, ftol=1e-14, gtol=1e-14,
                        max_nfev=160)
    x = res.x
    return (x[0] / 100, x[1] / 100, x[2] % np.pi), np.max(np.abs(res.fun))


def same(p, q, tol=1e-6):
    return (abs(p[0] - q[0]) < tol and abs(p[1] - q[1]) < tol
            and abs(np.sin(p[2] - q[2])) < tol)


def pick(solutions, sign_theta, sign_eps):
    return next(s for s in solutions
                if s[0] * sign_theta > 0 and s[1] * sign_eps > 0)


def wrap(angle):
    return (angle + np.pi / 2) % np.pi - np.pi / 2


def random_start_check(sides, nu, starts):
    """Fits from random starts must find all closed-form solutions, no more."""
    expected = closed_form(sides, nu)
    hits = np.zeros(len(expected), int)
    with np.errstate(all="ignore"):
        for _ in range(starts):
            start = (rng.uniform(-0.03, 0.03), rng.uniform(-0.03, 0.03),
                     rng.uniform(0, np.pi))
            sol, worst = fit(sides, start, nu)
            if not worst < 1e-9 or abs(sol[0]) > 0.2 or abs(sol[1]) > 0.2:
                continue
            match = [same(sol, e) for e in expected]
            assert any(match), "fit found a solution outside the set"
            hits[match.index(True)] += 1
    assert np.all(hits > 0), hits
    return len(expected)


def sides_from_atoms(theta, eps, phi):
    """Locate AA regions by summing the registry of explicit lattice sites."""
    n = np.arange(-125, 126)
    i, j = (g.ravel() for g in np.meshgrid(n, n))
    cell = LATTICE * ROWS[:, :2]
    sites = (rotation(theta) @ stretch(eps, phi, POISSON)
             @ cell @ np.array([i, j]))
    sites = sites[:, (sites ** 2).sum(axis=0) < 24.0 ** 2]
    recip = 2 * np.pi * np.linalg.inv(cell).T
    star = np.column_stack([recip[:, 0], recip[:, 1],
                            recip[:, 0] + recip[:, 1]])
    registry = np.cos(star.T @ sites).sum(axis=0)
    grid = np.arange(-16.0, 17.0)
    wx = np.exp(-(grid[:, None] - sites[0]) ** 2 / 2)
    wy = np.exp(-(grid[:, None] - sites[1]) ** 2 / 2)
    field = (wx * registry) @ wy.T

    def gradient(x):
        delta = sites - x[:, None]
        weight = registry * np.exp(-(delta ** 2).sum(axis=0) / 2)
        return delta @ weight / 100

    peaks = []
    for p in range(1, len(grid) - 1):
        for q in range(1, len(grid) - 1):
            centre = np.array([grid[p], grid[q]])
            if not 5 < np.hypot(*centre) < 17 or field[p, q] <= 0:
                continue
            if field[p, q] >= field[p - 1:p + 2, q - 1:q + 2].max():
                x = root(gradient, centre, tol=1e-12).x
                if all(np.hypot(*(x - y)) > 1 for y in peaks):
                    peaks.append(x)
    upper = sorted((x for x in peaks if x[1] > 0),
                   key=lambda x: np.arctan2(x[1], x[0]))
    assert len(upper) == 3, len(upper)
    return np.array([np.hypot(*x) for x in upper])


# The sides are the three shortest moire vectors only if the triangle is acute.
assert 2 * np.max(SIDES ** 2) < np.sum(SIDES ** 2)

# Fits in the four sign sectors, against the closed form.
exact = closed_form(SIDES)
assert len(exact) == 4
table = []
worst_atom_gap = 0.0
for st, se in ((1, 1), (1, -1), (-1, 1), (-1, -1)):
    seed = small_strain_seed(SIDES, st, se)
    sol, worst = fit(SIDES, seed)
    assert worst < 1e-10
    assert same(sol, pick(exact, st, se), 1e-7)
    # Side lengths and counterclockwise order from explicit atoms.
    atomic = sides_from_atoms(*sol)
    gap = min(np.max(np.abs(np.roll(atomic, k) - SIDES)) for k in range(3))
    assert gap < 1e-5, gap
    worst_atom_gap = max(worst_atom_gap, gap)
    # Mean rotation of the moire: polar decomposition against the formula.
    theta, eps, phi = sol
    m = moire_matrix(rotation(theta) @ stretch(eps, phi, POISSON))
    assert np.linalg.det(m) > 0
    u = polar(m)[0]
    turn = np.arctan2(u[1, 0], u[0, 0])
    t0 = (1 / (1 + eps) + 1 / (1 - POISSON * eps)) / 2
    assert abs(np.sin(turn + np.angle(1 - t0 * np.exp(-1j * theta)))) < 1e-9
    table.append((sol, seed, turn % np.pi))

# Completeness of the set, in the example and in a strongly strained case.
count_example = random_start_check(SIDES, POISSON, 120)
strong = side_lengths(0.35 * DEG, 0.02, 25 * DEG, 0.3)
count_strong = random_start_check(strong, 0.3, 400)
assert count_example == 4 and count_strong == 8
dets = [np.linalg.det(moire_matrix(rotation(t) @ stretch(e, p, 0.3)))
        for t, e, p in closed_form(strong, 0.3)]
assert sum(d > 0 for d in dets) == 4

# Lattice symmetry: 60-degree turns permute cyclically, a mirror swaps two.
theta, eps, phi = reference = table[0][0]
assert np.allclose(side_lengths(theta, eps, phi + 60 * DEG),
                   np.roll(SIDES, 1), atol=1e-7)
assert np.allclose(side_lengths(-theta, eps, -phi), SIDES[[0, 2, 1]],
                   atol=1e-7)
images = []
for k in range(3):
    for s in closed_form(np.roll(SIDES, k)):
        if not any(same(s, other) for other in images):
            images.append(s)
assert len(images) == 12

# Error propagation against Monte Carlo.
steps = np.array([1e-6, 1e-6, 1e-4])
jac = np.column_stack([
    (side_lengths(*(np.array(reference) + h))
     - side_lengths(*(np.array(reference) - h))) / (2 * h.sum())
    for h in np.diag(steps)])
inv_jac = np.linalg.inv(jac)
sigma = SIDE_ERROR * np.sqrt((inv_jac ** 2).sum(axis=1))
draws = []
for _ in range(4000):
    s = pick(closed_form(SIDES + SIDE_ERROR * rng.normal(size=3)), 1, 1)
    draws.append((s[0] - theta, s[1] - eps, wrap(s[2] - phi)))
spread = np.std(draws, axis=0)
assert np.all(np.abs(spread / sigma - 1) < 0.08), spread / sigma
floor = np.mean([pick(closed_form(SIDES.mean()
                                  + SIDE_ERROR * rng.normal(size=3)), 1, 1)[1]
                 for _ in range(2000)])


# Bias of the recovered values when a neglected effect is present.
def bias(sides, nu=POISSON, lattice=LATTICE):
    s = pick(closed_form(sides, nu, lattice), 1, 1)
    return np.array([(s[0] - theta) / DEG, 100 * (s[1] - eps),
                     wrap(s[2] - phi) / DEG])


def worst_direction(make_deformation):
    values = []
    for beta in np.radians(np.arange(0, 180, 5)):
        h = make_deformation(beta)
        values.append(np.abs(bias(lengths_from(h @ layer, h))))
    return np.max(values, axis=0)


layer = rotation(theta) @ stretch(eps, phi, POISSON)
shared = lengths_from(rotation(theta) @ stretch(eps / 2, phi, POISSON),
                      stretch(-eps / 2, phi, POISSON))
gradient_sides = SIDES.copy()
gradient_sides[2] = side_lengths(theta - 0.02 * DEG, eps, phi)[2]
effects = [
    ("nu taken as 0.21", bias(SIDES, nu=0.21)),
    ("a smaller by 0.1 % (temperature)", bias(SIDES, lattice=0.999 * LATTICE)),
    ("biaxial heterostrain +0.1 %", bias(lengths_from(1.001 * layer))),
    ("strain shared, +eps/2 and -eps/2", bias(shared)),
    ("common strain 0.3 %, worst axis, abs",
     worst_direction(lambda b: stretch(0.003, b, POISSON))),
    ("scanner scale 2 %, worst axis, abs",
     worst_direction(lambda b: stretch(0.02, b, 0.0))),
    ("twist lower by 0.02 deg at side 3", bias(gradient_sides)),
]

half_sum, half_diff, _ = invariants(SIDES)
print("sides L1 L2 L3 (nm):", *SIDES, " error (nm):", SIDE_ERROR)
print("lattice constant a (nm):", LATTICE, " Poisson ratio:", POISSON)
print(f"sigma_plus  of M^-1: {half_sum + half_diff:.6f}")
print(f"sigma_minus of M^-1: {half_sum - half_diff:.6f}")
print(f"half sum: {half_sum:.6f}  half difference: {half_diff:.6f}")
print(f"half difference / half sum: {half_diff / half_sum:.4f}")
print(f"(1-nu)/(1+nu), strain-branch threshold at small strain: "
      f"{(1 - POISSON) / (1 + POISSON):.4f}")
print("small-strain seeds: theta (deg), eps (%), phi (deg)")
for _, s, _ in table:
    print(f"  {s[0] / DEG:+.5f}  {100 * s[1]:+.5f}  {s[2] / DEG:.3f}")
print("fitted: theta (deg), eps (%), phi (deg), phi mod 60 (deg),"
      " moire rotation mod 180 (deg)")
for s, _, turn in table:
    print(f"  {s[0] / DEG:+.5f}  {100 * s[1]:+.5f}  {s[2] / DEG:.3f}"
          f"  {(s[2] / DEG) % 60:.3f}  {turn / DEG:.2f}")
print("solutions, rows assigned:", count_example)
print("solutions, short rows assumed, only counterclockwise order known:", len(images))
print("  of these with theta > 0:", sum(s[0] > 0 for s in images))
print(f"largest gap to sides from explicit atoms (nm): {worst_atom_gap:.1e}")
print("strong case: theta 0.35 deg, eps 2 %, phi 25 deg, nu 0.3")
print("  sides (nm):", *(f"{x:.2f}" for x in strong))
print("  solutions:", count_strong, " with det M > 0:", sum(d > 0 for d in dets))
print("standard errors, first solution: theta (deg), eps (%), phi (deg)")
print(f"  propagated:  {sigma[0] / DEG:.4f}  {100 * sigma[1]:.4f}"
      f"  {sigma[2] / DEG:.2f}")
print(f"  Monte Carlo: {spread[0] / DEG:.4f}  {100 * spread[1]:.4f}"
      f"  {spread[2] / DEG:.2f}")
print(f"mean false strain for equal sides of {SIDES.mean():.2f} nm (%):"
      f" {100 * floor:.4f}")
print("bias, first solution: theta (deg), eps (%), phi (deg)")
for name, b in effects:
    print(f"  {name}: {b[0]:+.4f}  {b[1]:+.4f}  {b[2]:+.2f}")
print("verified")
```

Running it gives:

```
sides L1 L2 L3 (nm): 12.2 13.0 14.1  error (nm): 0.1
lattice constant a (nm): 0.246  Poisson ratio: 0.16
sigma_plus  of M^-1: 0.020558
sigma_minus of M^-1: 0.017341
half sum: 0.018949  half difference: 0.001609
half difference / half sum: 0.0849
(1-nu)/(1+nu), strain-branch threshold at small strain: 0.7241
small-strain seeds: theta (deg), eps (%), phi (deg)
  +1.08367  +0.27734  154.943
  +1.08367  -0.27734  61.419
  -1.08367  +0.27734  61.419
  -1.08367  -0.27734  154.943
fitted: theta (deg), eps (%), phi (deg), phi mod 60 (deg), moire rotation mod 180 (deg)
  +1.08432  +0.27799  154.670  34.670  94.06
  +1.08305  -0.27670  61.146  1.146  87.01
  -1.08432  +0.27799  61.692  1.692  85.94
  -1.08305  -0.27670  155.216  35.216  92.99
solutions, rows assigned: 4
solutions, short rows assumed, only counterclockwise order known: 12
  of these with theta > 0: 6
largest gap to sides from explicit atoms (nm): 8.0e-14
strong case: theta 0.35 deg, eps 2 %, phi 25 deg, nu 0.3
  sides (nm): 48.41 19.37 63.88
  solutions: 8  with det M > 0: 4
standard errors, first solution: theta (deg), eps (%), phi (deg)
  propagated:  0.0050  0.0215  2.10
  Monte Carlo: 0.0050  0.0214  2.11
mean false strain for equal sides of 13.10 nm (%): 0.0251
bias, first solution: theta (deg), eps (%), phi (deg)
  nu taken as 0.21: +0.0003  -0.0115  -0.17
  a smaller by 0.1 % (temperature): -0.0011  -0.0003  +0.00
  biaxial heterostrain +0.1 %: +0.0045  -0.0003  -1.51
  strain shared, +eps/2 and -eps/2: +0.0006  +0.0006  -0.27
  common strain 0.3 %, worst axis, abs: +0.0015  +0.0060  +0.58
  scanner scale 2 %, worst axis, abs: +0.0112  +0.0348  +3.33
  twist lower by 0.02 deg at side 3: -0.0051  +0.0430  +2.12
verified
```
